# Entropy production and the heat current of a conductor: a program that tests the result

```python
"""Entropy production of a conductor and the definition of its heat current.

Result under test:
    Sigma = J_Q . grad(1/T) + J_N . F / T,    J_Q = J_E - mu J_N,
where Sigma is the entropy production per volume, J_N the particle current,
J_E the energy current, mu the (electro)chemical potential on the same energy
zero as J_E, T the temperature, and F = qE - grad(zeta) the force per particle,
with zeta the chemical potential measured from the local band edge.
J_Q must not depend on the energy zero, and J_Q/T must be the entropy current.
Model: isotropic parabolic band, elastic isotropic scattering, field B along z.
"""
import numpy as np
from numpy.polynomial.legendre import leggauss
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, fsolve
from scipy.special import expit


def close(a, b, tol):
    a, b = np.asarray(a, float), np.asarray(b, float)
    return np.max(np.abs(a - b)) <= tol * np.max(np.abs(b))


def state_entropy(f):
    """Entropy of one fermion state in units of k."""
    return -f * np.log(f) - (1 - f) * np.log1p(-f)


def gauss(lower, upper, count):
    x, w = leggauss(count)
    return lower + (upper - lower) * (x + 1) / 2, w * (upper - lower) / 2


# ---- Local entropy balance of a Fermi gas, reduced units (k = 1) ----------
# Fluxes and profiles are arbitrary smooth functions of position x.
mom, mom_w = gauss(0.0, 8.0, 120)


def densities(temperature, zeta_local):
    """Particle, band-energy and entropy density in local equilibrium."""
    f = expit((zeta_local - mom**2) / temperature)
    w = 2 * mom**2 * mom_w
    return np.array([w @ f, w @ (mom**2 * f), w @ state_entropy(f)])


def T_of(x): return 1.0 + 0.2 * x + 0.1 * x**2
def zeta_of(x): return 0.5 - 0.3 * x + 0.2 * x**2
def pot_of(x): return 0.4 * x + 0.3 * x**2
def jn_of(x): return 0.3 + 0.2 * x
def jband_of(x): return 0.7 - 0.5 * x**2
def jheat_of(x): return jband_of(x) - zeta_of(x) * jn_of(x)


x0 = 0.3


def slope(func, h=1e-4):
    return (func(x0 + h) - func(x0 - h)) / (2 * h)


start = densities(T_of(x0), zeta_of(x0))
n_rate = -slope(jn_of)
u_rate = -slope(jband_of) - slope(pot_of) * jn_of(x0)


def entropy_after(t):
    target = start[:2] + t * np.array([n_rate, u_rate])
    sol = fsolve(lambda y: densities(y[0], y[1])[:2] - target,
                 [T_of(x0), zeta_of(x0)], xtol=1e-12)
    assert close(densities(*sol)[:2], target, 1e-10)
    return densities(*sol)[2]


dt = 1e-3
s_rate = (entropy_after(dt) - entropy_after(-dt)) / (2 * dt)
balance_lhs = s_rate + slope(lambda x: jheat_of(x) / T_of(x))
net_force = -slope(pot_of) - slope(zeta_of)
balance_rhs = (jheat_of(x0) * slope(lambda x: 1 / T_of(x))
               + jn_of(x0) * net_force / T_of(x0))
assert close(balance_lhs, balance_rhs, 2e-5)   # error of order dt**2
heat_source = T_of(x0) * s_rate + slope(jheat_of)
assert close(heat_source, jn_of(x0) * net_force, 2e-5)
for zero in (0.0, 7.0):                        # total-energy form, two zeros
    j_total = jband_of(x0) + (pot_of(x0) + zero) * jn_of(x0)
    total_form = (j_total * slope(lambda x: 1 / T_of(x)) - jn_of(x0) * slope(
        lambda x: (zeta_of(x) + pot_of(x) + zero) / T_of(x)))
    assert close(total_form, balance_lhs, 2e-5)

# ---- Model conductor in SI units -------------------------------------------
e, kB, hbar = const.e, const.k, const.hbar
charge, mass = -e, 0.2 * const.m_e
temp, zeta, tau0, B = 300.0, 0.03 * e, 0.2e-12, 5.0
kT = kB * temp
eff_field = np.array([2.0, 0.0])               # F/q in V/m
grad_T = np.array([-5000.0, 0.0])              # K/m
force = charge * eff_field
grad_inv_T = -grad_T / temp**2

# Momentum grid: modulus, polar cosine, azimuth
p, p_w = gauss(0.0, np.sqrt(2 * mass * (zeta + 40 * kT)), 160)
cos_t, cos_w = leggauss(8)
phi = (np.arange(12) + 0.5) * 2 * np.pi / 12
sin_t = np.sqrt(1 - cos_t**2)
vx = p[:, None, None] / mass * sin_t[None, :, None] * np.cos(phi)
vy = p[:, None, None] / mass * sin_t[None, :, None] * np.sin(phi)
weight = (2 / const.h**3 * (p**2 * p_w)[:, None, None]
          * cos_w[None, :, None] * np.full(12, 2 * np.pi / 12))
eps = p**2 / (2 * mass)
eps3 = eps[:, None, None]
tau = tau0 * np.sqrt(eps / kT)
f_eq = expit((zeta - eps) / kT)
age, age_w = gauss(0.0, 36.0, 200)             # past time in units of tau


def occupation(force_vec, gradient, field):
    """Linear response from the drive collected along the past orbit."""
    phase = np.outer(charge * field / mass * tau, age)
    decay = age_w * np.exp(-age)
    c = (np.cos(phase) @ decay)[:, None, None]
    s = (np.sin(phase) @ decay)[:, None, None]
    drive = force_vec - np.outer((eps - zeta) / temp, gradient)
    ax, ay = drive[:, 0, None, None], drive[:, 1, None, None]
    gain = (f_eq * (1 - f_eq) / kT * tau)[:, None, None]
    return f_eq[:, None, None] + gain * (
        ax * (vx * c - vy * s) + ay * (vy * c + vx * s))


def current(quantity):
    return np.array([np.sum(weight * vx * quantity),
                     np.sum(weight * vy * quantity)])


f = occupation(force, grad_T, B)
J_N = current(f)
J_band = current(eps3 * f)
J_Q = J_band - zeta * J_N

# Entropy current from its definition in terms of occupations
J_S = kB * current(state_entropy(f))
assert close(temp * J_S, J_Q, 1e-6)
assert not close(temp * J_S, J_band, 1e-2)

# Closed energy integrals for the transport tensors
eta = zeta / kT
turn0 = charge * B / mass * tau0


def tensor(order, turn):
    pre = ((2 * mass * kT)**1.5 / (2 * np.pi**2 * hbar**3)
           * 2 / (3 * mass) * tau0 * kT**order)

    def base(x):
        return (x**2 * (x - eta)**order / (4 * np.cosh((x - eta) / 2)**2)
                / (1 + turn**2 * x))
    opts = dict(epsabs=1e-11, epsrel=1e-11, limit=200)
    diag = pre * quad(base, 0, 60, **opts)[0]
    off = pre * quad(lambda x: base(x) * turn * np.sqrt(x), 0, 60, **opts)[0]
    return np.array([[diag, off], [-off, diag]])


K0, K1, K2 = (tensor(order, turn0) for order in range(3))
assert close(J_N, K0 @ force - K1 @ grad_T / temp, 1e-6)
assert close(J_Q, K1 @ force - K2 @ grad_T / temp, 1e-6)

# Entropy production: flux-force sum against the collision term
part_N = J_N @ force / temp
part_Q = J_Q @ grad_inv_T
sigma = part_N + part_Q
boost = 30.0     # lifts the second-order effect above rounding; divided out


def collision_entropy(field):
    g = occupation(boost * force, boost * grad_T, field)
    shell_mean = np.sum(g * cos_w[None, :, None], axis=(1, 2)) / (2 * 12)
    rate = -(g - shell_mean[:, None, None]) / tau[:, None, None]
    logs = np.log1p(-g) - np.log(g)
    return kB * np.sum(weight * logs * rate) / boost**2


sigma_coll = collision_entropy(B)
assert close(sigma_coll, sigma, 1e-5)
assert sigma > 0

# Energy zero: mu is found anew from the density for each zero
density = np.sum(weight * f_eq[:, None, None])
rows = []
for zero_eV in (0.0, 1.0, -5.0):
    levels = eps3 + zero_eV * e

    def mismatch(mu_eV):
        return np.sum(weight * expit((mu_eV * e - levels) / kT)) / density - 1
    mu_eV = brentq(mismatch, zero_eV - 1, zero_eV + 1, xtol=1e-14)
    J_E = current(levels * f)
    heat = J_E - mu_eV * e * J_N
    mixed = J_E @ grad_inv_T + part_N
    assert close(heat, temp * J_S, 1e-6)
    assert not close(mixed, sigma_coll, 1e-2)
    rows.append((zero_eV, mu_eV, J_E[0], mu_eV * e * J_N[0], heat[0], mixed))
assert not close(rows[0][2], rows[1][2], 1e-2)


# Onsager relation for consistent and for inconsistent pairs
def response(field, flux_mu, force_mu):
    """Fluxes (J_N, (J_Q + flux_mu J_N)/kT) per unit scaled force."""
    unit = e / temp                            # 1 eV/m divided by T
    columns = []
    for i in range(4):
        y = np.zeros(4)
        y[i] = unit
        x_n = y[:2] + force_mu / kT * y[2:]
        x_q = y[2:] / kT
        g = occupation(temp * x_n, -temp**2 * x_q, field)
        jn = current(g)
        jq = current((eps3 - zeta) * g)
        columns.append(np.concatenate([jn, (jq + flux_mu * jn) / kT]) / unit)
    return np.array(columns).T


L_heat = response(B, 0, 0)
assert close(L_heat, response(-B, 0, 0).T, 1e-6)
assert not close(L_heat, L_heat.T, 1e-2)       # field reversal is needed
assert close(response(B, zeta, zeta), response(-B, zeta, zeta).T, 1e-6)
assert not close(response(B, zeta, 0), response(-B, zeta, 0).T, 1e-2)

# ---- Output -----------------------------------------------------------------
J = charge * J_N
print("Local balance test, reduced units (k = 1)")
print(f"  ds/dt + div(J_Q/T)              = {balance_lhs:.6f}")
print(f"  flux-force sum                  = {balance_rhs:.6f}")
print(f"  T ds/dt + div J_Q               = {heat_source:.6f}")
print(f"  J_N F                           = {jn_of(x0) * net_force:.6f}")
print("Model conductor, inputs")
print(f"  mass / electron mass            = {mass / const.m_e:.2f}")
print(f"  temperature                     = {temp:.0f} K")
print(f"  kT                              = {kT / e:.6f} eV")
print(f"  zeta from band edge             = {zeta / e:.3f} eV")
print(f"  tau0                            = {tau0 * 1e12:.2f} ps")
print(f"  magnetic field along z          = {B:.1f} T")
print(f"  |q| B tau0 / m                  = {abs(turn0):.4f}")
print(f"  effective field F/q, x          = {eff_field[0]:.1f} V/m")
print(f"  temperature gradient, x         = {grad_T[0]:.0f} K/m")
print(f"  grad(1/T), x                    = {grad_inv_T[0]:.6f} 1/(K m)")
print(f"  carrier density                 = {density:.4e} 1/m^3")
print("Transport tensors (xx, xy)")
for name, mat, unit_name in (
        ("q^2 K0 ", charge**2 * K0, "S/m"),
        ("q K1/T ", charge * K1 / temp, "A/(K m)"),
        ("K2/T   ", K2 / temp, "W/(K m)")):
    print(f"  {name} = {mat[0, 0]:.5e}, {mat[0, 1]:.5e} {unit_name}")
print("Currents (x, y)")
print(f"  electric current q J_N = {J[0]:.5e}, {J[1]:.5e} A/m^2")
print(f"  particle current J_N   = {J_N[0]:.5e}, {J_N[1]:.5e} 1/(m^2 s)")
print(f"  heat current J_Q       = {J_Q[0]:.5e}, {J_Q[1]:.5e} W/m^2")
print(f"  T times entropy current= {temp * J_S[0]:.5e}, "
      f"{temp * J_S[1]:.5e} W/m^2")
print("Entropy production")
print(f"  J_N . F / T                     = {part_N:.4f} W/(K m^3)")
print(f"  J_Q . grad(1/T)                 = {part_Q:.4f} W/(K m^3)")
print(f"  sum                             = {sigma:.4f} W/(K m^3)")
print(f"  from collisions                 = {sigma_coll:.4f} W/(K m^3)")
print(f"  T times sum                     = {temp * sigma:.4e} W/m^3")
print("Energy zero: x components in W/m^2, mixed pairing in W/(K m^3)")
for zero_eV, mu_eV, je, mujn, heat_x, mixed in rows:
    print(f"  band edge at {zero_eV:+.1f} eV: mu = {mu_eV:+.4f} eV")
    print(f"    J_E = {je:.5e}, mu J_N = {mujn:.5e}, J_Q = {heat_x:.5e}")
    print(f"    mixed pairing J_E.grad(1/T) + J_N.F/T = {mixed:.4f}")
print("all assertions hold")
```

Running it gives:

```
Local balance test, reduced units (k = 1)
  ds/dt + div(J_Q/T)              = -0.248674
  flux-force sum                  = -0.248674
  T ds/dt + div J_Q               = -0.144000
  J_N F                           = -0.144000
Model conductor, inputs
  mass / electron mass            = 0.20
  temperature                     = 300 K
  kT                              = 0.025852 eV
  zeta from band edge             = 0.030 eV
  tau0                            = 0.20 ps
  magnetic field along z          = 5.0 T
  |q| B tau0 / m                  = 0.8794
  effective field F/q, x          = 2.0 V/m
  temperature gradient, x         = -5000 K/m
  grad(1/T), x                    = 0.055556 1/(K m)
  carrier density                 = 3.9193e+24 1/m^3
Transport tensors (xx, xy)
  q^2 K0  = 5.66093e+04, -8.51432e+04 S/m
  q K1/T  = -9.51891e+00, 1.71487e+01 A/(K m)
  K2/T    = 7.83921e-01, -1.55487e+00 W/(K m)
Currents (x, y)
  electric current q J_N = 6.56242e+04, 8.45429e+04 A/m^2
  particle current J_N   = -4.09594e+23, -5.27675e+23 1/(m^2 s)
  heat current J_Q       = -1.79174e+03, -2.51487e+03 W/m^2
  T times entropy current= -1.79174e+03, -2.51487e+03 W/m^2
Entropy production
  J_N . F / T                     = 437.4944 W/(K m^3)
  J_Q . grad(1/T)                 = -99.5411 W/(K m^3)
  sum                             = 337.9533 W/(K m^3)
  from collisions                 = 337.9533 W/(K m^3)
  T times sum                     = 1.0139e+05 W/m^3
Energy zero: x components in W/m^2, mixed pairing in W/(K m^3)
  band edge at +0.0 eV: mu = +0.0300 eV
    J_E = -3.76046e+03, mu J_N = -1.96872e+03, J_Q = -1.79174e+03
    mixed pairing J_E.grad(1/T) + J_N.F/T = 228.5797
  band edge at +1.0 eV: mu = +1.0300 eV
    J_E = -6.93846e+04, mu J_N = -6.75929e+04, J_Q = -1.79174e+03
    mixed pairing J_E.grad(1/T) + J_N.F/T = -3417.2070
  band edge at -5.0 eV: mu = -4.9700 eV
    J_E = 3.24360e+05, mu J_N = 3.26152e+05, J_Q = -1.79174e+03
    mixed pairing J_E.grad(1/T) + J_N.F/T = 18457.5131
all assertions hold
```
